# Dangling-bond pairing and the electronic gap in a 90° partial core: a program that tests the result

```python
"""
Result under test: the two rows of dangling bonds in the core of a 90-degree
glide partial (diamond lattice) form a chain with two atoms per period.
Hopping within a row is neglected. Pairing then gives alternating hoppings
-t(1+delta), -t(1-delta) between the rows. With site energies +D, -D
  gap              G = 2 sqrt(D^2 + 4 t^2 delta^2)
  band energy      E = -(4/pi) W ellipe(m) per pair of atoms (two electrons)
  W^2 = D^2 + 4 t^2,  m = 4 t^2 (1 - delta^2) / W^2
and, with lattice cost kappa delta^2 / 2, equilibrium pairing with 0 < delta < 1 obeys
  kappa = 16 t^2 / (pi W) * (ellipk(m) - ellipe(m)) / m.
Energies in hartree; lengths in the cubic lattice parameter a.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipe, ellipk

EV = physical_constants["Hartree energy in eV"][0]
t = 0.04
kappa = 0.18
CELLS = 120

# ---------- Geometry: bonds across the glide plane of a diamond lattice ----------
ints = np.arange(-10, 11)
grid = np.array(np.meshgrid(ints, ints, ints)).reshape(3, -1).T
fcc = grid[grid.sum(axis=1) % 2 == 0] / 2.0
upper = fcc[np.isclose(fcc.sum(axis=1), 0.0)]
lower = fcc[np.isclose(fcc.sum(axis=1), -1.0)] + 0.25
axes = np.array([[-1, -1, 2], [1, 1, 1], [1, -1, 0]], float)
axes /= np.linalg.norm(axes, axis=1)[:, None]
upper, lower = upper @ axes.T, lower @ axes.T   # columns: slip, normal, line
bond = np.sqrt(3) / 4
period = 1 / np.sqrt(2)
slip = 1 / np.sqrt(6)
upper[upper[:, 0] < 0.3, 0] -= slip             # slipped (faulted) side


def window(points):
    return points[(abs(points[:, 0]) < 2) & (abs(points[:, 2]) < 1.8)]


def cross_bonds(points, others):
    dist = np.linalg.norm(points[:, None] - others[None], axis=2)
    return (dist < 1.05 * bond).sum(axis=1)


low_in, up_in = window(lower), window(upper)
low_count = cross_bonds(low_in, upper)
assert np.all(cross_bonds(up_in, lower) == 3)
assert set(low_count) == {2, 3}
dangling = low_in[low_count == 2]
row_x = np.unique(np.round(dangling[:, 0], 6))
assert len(row_x) == 2
row_a = dangling[np.isclose(dangling[:, 0], row_x[0], atol=1e-5)]
row_b = dangling[np.isclose(dangling[:, 0], row_x[1], atol=1e-5)]
for row in (row_a, row_b):
    assert np.allclose(np.diff(np.sort(row[:, 2])), period)
atom = row_a[np.argmin(abs(row_a[:, 2]))]


def contacts(shift):
    moved = atom + np.array([0, 0, shift])
    near = row_b[np.argsort(np.linalg.norm(row_b - atom, axis=1))[:2]]
    near = near[np.argsort(-near[:, 2])]
    return np.linalg.norm(near - moved, axis=1)


equal_contacts = contacts(0.0)
assert abs(equal_contacts[0] - equal_contacts[1]) < 1e-12
row_shift = 0.05
short_long = contacts(row_shift)
assert short_long[0] < equal_contacts[0] < short_long[1]
slopes = (contacts(1e-5) - contacts(-1e-5)) / 2e-5
assert np.allclose(slopes, np.array([-1, 1]) * period / (2 * equal_contacts[0]),
                   atol=1e-7)


# ---------- Chain from its definition: a finite ring, diagonalized ----------
def ring_matrix(strong, weak, site):
    n = 2 * CELLS
    h = np.diag(np.tile([site, -site], CELLS).astype(float))
    for i in range(n):
        j = (i + 1) % n
        h[i, j] = h[j, i] = -(strong if i % 2 == 0 else weak)
    return h


def ring_levels(delta, site):
    return np.linalg.eigvalsh(ring_matrix(t * (1 + delta), t * (1 - delta), site))


def ring_band(delta, site):
    return 2 * ring_levels(delta, site)[:CELLS].sum() / CELLS


def ring_total(delta, site):
    return ring_band(delta, site) + kappa * delta**2 / 2


def ring_gap(delta, site):
    levels = ring_levels(delta, site)
    return levels[CELLS] - levels[CELLS - 1]


def bond_orders(delta, site):
    _, vec = np.linalg.eigh(ring_matrix(t * (1 + delta), t * (1 - delta), site))
    occ = vec[:, :CELLS]
    return 2 * occ[0] @ occ[1], 2 * occ[1] @ occ[2]


# ---------- Derived formulas ----------
def width_and_m(delta, site):
    width = np.sqrt(site**2 + 4 * t**2)
    return width, 4 * t**2 * (1 - delta**2) / width**2


def band_formula(delta, site):
    width, m = width_and_m(delta, site)
    return -4 / np.pi * width * ellipe(m)


def gap_formula(delta, site):
    return 2 * np.sqrt(site**2 + 4 * t**2 * delta**2)


def stiffness_at(delta, site):
    width, m = width_and_m(delta, site)
    return 16 * t**2 / (np.pi * width) * (ellipk(m) - ellipe(m)) / m


def pairing(stiffness, site):
    return brentq(lambda d: stiffness_at(d, site) - stiffness, 1e-7, 0.99,
                  xtol=1e-13)


print(f"Partial slip, normal to line: {slip:.4f} a")
print(f"Period along line: {period:.4f} a")
print(f"Rows of threefold atoms: {len(row_x)}")
print(f"Equal contacts, unrelaxed: {equal_contacts[0]:.4f}, "
      f"{equal_contacts[1]:.4f} a")
print(f"Contacts after row shift {row_shift:.2f} a: "
      f"{short_long[0]:.4f}, {short_long[1]:.4f} a")
print(f"Hopping t: {t:.3f} hartree")
print(f"Stiffness kappa: {kappa:.3f} hartree")

# Uniform chain, and the same chain with alternate bonds simply cut
uniform = ring_band(0.0, 0.0)
assert abs(uniform / (-8 * t / np.pi) - 1) < 2e-4   # finite-ring error ~ 1/CELLS^2
assert ring_gap(0.0, 0.0) < 1e-12
cut = 2 * np.linalg.eigvalsh(ring_matrix(t, 0.0, 0.0))[:CELLS].sum() / CELLS
assert abs(cut + 2 * t) < 1e-12 and cut > uniform
print(f"Uniform chain, D=0, band energy: {band_formula(0, 0):.5f} hartree/pair")
print(f"Alternate bonds cut, band energy: {cut:.5f} hartree/pair")

# Two cases that reconstruct
gaps = []
for site in (0.0, 0.01):
    delta = pairing(kappa, site)
    found = minimize_scalar(lambda d: ring_total(d, site), bounds=(0.01, 0.9),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - delta) < 1e-5
    assert abs(ring_band(delta, site) - band_formula(delta, site)) < 1e-11
    assert abs(ring_gap(delta, site) - gap_formula(delta, site)) < 1e-11
    before, after = ring_levels(0.0, site), ring_levels(delta, site)
    drop = before[:CELLS] - after[:CELLS]
    assert np.all(drop > -1e-12) and np.argmax(drop) == CELLS - 1
    p_short, p_long = bond_orders(delta, site)
    assert abs(kappa * delta - 2 * t * (p_short - p_long)) < 1e-10
    band_change = band_formula(delta, site) - band_formula(0, site)
    cost = kappa * delta**2 / 2
    change = band_change + cost
    assert change < 0
    gap = gap_formula(delta, site)
    gaps.append(gap)
    print(f"Case D = {site:.2f} hartree")
    print(f"  pairing delta: {delta:.4f}")
    print(f"  hoppings short, long: {t*(1+delta):.5f}, {t*(1-delta):.5f} hartree")
    print(f"  bond orders short, long: {p_short:.4f}, {p_long:.4f}")
    print(f"  gap before: {gap_formula(0, site):.5f} hartree")
    print(f"  gap after: {gap:.5f} hartree = {gap*EV:.3f} eV")
    print(f"  band energy change: {band_change:.6f} hartree/pair")
    print(f"  lattice cost: {cost:.6f} hartree/pair")
    print(f"  total change: {change:.6f} hartree/pair = {change*EV:.4f} eV/pair")
assert abs(gaps[1] / gaps[0] - 1) < 0.03
print(f"Ratio of final gaps, D=0.01 to D=0: {gaps[1]/gaps[0]:.4f}")

# Threshold stiffness from the curvature of the ring energy
step = 2e-3
for site in (0.01, 0.03):
    curvature = -2 * (ring_band(step, site) - ring_band(0, site)) / step**2
    threshold = stiffness_at(0.0, site)
    assert abs(curvature / threshold - 1) < 1e-3
    print(f"Threshold stiffness, D={site:.2f}: {threshold:.4f} hartree")
small_site_estimate = 8 * t / np.pi * (np.log(8 * t / 0.01) - 1)
assert abs(small_site_estimate / stiffness_at(0.0, 0.01) - 1) < 0.02
print(f"Small-D threshold estimate, D=0.01: {small_site_estimate:.4f} hartree")
scan = np.linspace(0, 0.98, 50)
assert np.argmin([ring_total(d, 0.03) for d in scan]) == 0
print(f"Case D = 0.03: delta = 0, gap {ring_gap(0, 0.03):.5f} hartree")
for site in (0.0, 0.01, 0.03):
    values = stiffness_at(np.linspace(0.01, 0.99, 99), site)
    assert np.all(np.diff(values) < 0)
    end_value = 4 * t**2 / np.sqrt(site**2 + 4 * t**2)
    assert abs(stiffness_at(0.9999, site) / end_value - 1) < 1e-3
print(f"Lower stiffness limit for delta<1, D=0: {stiffness_at(0.99999, 0):.4f} hartree")

# Stiff limit for equivalent rows
stiff = 0.36
delta_stiff = pairing(stiff, 0.0)
delta_limit = 4 * np.exp(-1 - np.pi * stiff / (8 * t))
gain_stiff = (band_formula(0, 0) - band_formula(delta_stiff, 0)
              - stiff * delta_stiff**2 / 2)
gain_limit = 2 * t * delta_stiff**2 / np.pi
assert abs(delta_limit / delta_stiff - 1) < 0.02
assert abs(gain_limit / gain_stiff - 1) < 0.02
print(f"Stiff case kappa={stiff:.2f}, D=0: delta {delta_stiff:.5f}, "
      f"limit law {delta_limit:.5f}")
print(f"  energy gain {gain_stiff:.3e}, limit law {gain_limit:.3e} hartree/pair")

# Wall between the two senses of pairing, centred on an atom of site energy +D
site = 0.01
delta = pairing(kappa, site)
arm = 80
size = 2 * arm + 1
wall = np.zeros((size, size))
for i in range(size):
    wall[i, i] = site if (i - arm) % 2 == 0 else -site
for k in range(arm):
    hop = -t * (1 - delta) if k % 2 == 0 else -t * (1 + delta)
    for i, j in ((arm + k, arm + k + 1), (arm - k, arm - k - 1)):
        wall[i, j] = wall[j, i] = hop
levels, states = np.linalg.eigh(wall)
inside = np.where(abs(levels) < gap_formula(delta, site) / 2 - 1e-9)[0]
assert len(inside) == 1
assert abs(levels[inside[0]] - site) < 1e-12
centre_weight = states[arm, inside[0]]**2
assert abs(centre_weight - 2 * delta / (1 + delta**2)) < 1e-10
print(f"Wall, D=0.01: levels inside gap: {len(inside)}")
print(f"  wall level: {levels[inside[0]]:.5f} hartree")
print(f"  band edges: +/-{gap_formula(delta, site)/2:.5f} hartree")
print(f"  weight on central atom: {centre_weight:.4f}")

print("tests ok")
```

Running it gives:

```
Partial slip, normal to line: 0.4082 a
Period along line: 0.7071 a
Rows of threefold atoms: 2
Equal contacts, unrelaxed: 0.7071, 0.7071 a
Contacts after row shift 0.05 a: 0.6835, 0.7334 a
Hopping t: 0.040 hartree
Stiffness kappa: 0.180 hartree
Uniform chain, D=0, band energy: -0.10186 hartree/pair
Alternate bonds cut, band energy: -0.08000 hartree/pair
Case D = 0.00 hartree
  pairing delta: 0.2725
  hoppings short, long: 0.05090, 0.02910 hartree
  bond orders short, long: 0.9125, 0.2992
  gap before: 0.00000 hartree
  gap after: 0.04361 hartree = 1.187 eV
  band energy change: -0.008447 hartree/pair
  lattice cost: 0.006685 hartree/pair
  total change: -0.001762 hartree/pair = -0.0479 eV/pair
Case D = 0.01 hartree
  pairing delta: 0.2398
  hoppings short, long: 0.04959, 0.03041 hartree
  bond orders short, long: 0.8716, 0.3320
  gap before: 0.02000 hartree
  gap after: 0.04327 hartree = 1.177 eV
  band energy change: -0.005948 hartree/pair
  lattice cost: 0.005176 hartree/pair
  total change: -0.000771 hartree/pair = -0.0210 eV/pair
Ratio of final gaps, D=0.01 to D=0: 0.9923
Threshold stiffness, D=0.01: 0.2525 hartree
Threshold stiffness, D=0.03: 0.1476 hartree
Small-D threshold estimate, D=0.01: 0.2512 hartree
Case D = 0.03: delta = 0, gap 0.06000 hartree
Lower stiffness limit for delta<1, D=0: 0.0800 hartree
Stiff case kappa=0.36, D=0: delta 0.04313, limit law 0.04294
  energy gain 4.717e-05, limit law 4.737e-05 hartree/pair
Wall, D=0.01: levels inside gap: 1
  wall level: 0.01000 hartree
  band edges: +/-0.02164 hartree
  weight on central atom: 0.4535
tests ok
```
